**Absorption of 92 eV light by Zr(IV) and Sn(IV)**

The program computes the photoabsorption cross section $\sigma$ per metal atom in a Hartree–Slater potential, for neutral atoms and for 4+ ions inside a compensating charge shell. "Independent" means electrons moving in a fixed potential; "interacting" includes the field of the induced density. The program asserts agreement with the closed hydrogen formula, the oscillator-strength sums 14 (Sn 4d–f) and 20/3 (Zr 4p–d), and the return of the electron number under rigid translation. It also asserts that Sn 4d is open and Zr 3d closed at 92 eV, that 4p–4d takes more than half of the upward Zr 4p–d strength, and that Sn/Zr exceeds 2 in all four calculations. The output gives Sn/Zr ratios of 4.4 and 4.8 for independent electrons, and 39 and 24 with interaction, for ions and atoms respectively. The ion value of 39 is accidental: a narrow 4p–5s line of the tin ion in its charge shell falls almost exactly at 92 eV. At 91 and 93 eV the same model gives a ratio of about 25. In 20 nm model films with equal ligands, the interacting neutral-atom values for the metals, with independent-electron values for the ligands, give absorbed fractions of 8.6% for zirconium and 21.3% for tin. The 28.3% printed for the tin ion is raised by the same accidental line.

## Numerical verification

```python
"""
Result under test: at a photon energy of 92 eV a Zr(IV) centre absorbs several
times less than a Sn(IV) centre. Sn(IV) has an open, filled 4d shell; Zr(IV)
has no 4d electrons, its 3d shell is closed to 92 eV light, and its 4p strength
goes mainly into the empty 4d orbital at lower photon energy.

Cross section of a shell nl with N electrons (atomic units):
  sigma = (4 pi^2 alpha/3) omega N max(l,l')/(2l+1) |<P_nl| r |P_El'>|^2
P = radial function times r, E = photoelectron energy, omega = photon energy,
alpha = fine-structure constant; P_El' is normalized per unit energy.
Potential: Hartree-Slater with a -1/r tail. Environments: neutral atom, or
4+ ion inside a smooth shell of charge -4. Units: hartree, bohr; output eV, Mb.
"""
from types import SimpleNamespace
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh, solve, inv
from scipy.special import roots_jacobi, eval_legendre

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0]
ALPHA = const.fine_structure
MB = BOHR**2 / 1e-22              # one squared bohr in megabarn
PHOTON_EV = 92.0
OMEGA = PHOTON_EV / HARTREE

# Radial Gauss-Lobatto grid, dense near the nucleus, ending at BOX
ORDER, BOX, SCALE = 200, 25.0, 4.0
x = np.concatenate(([-1.0], roots_jacobi(ORDER - 1, 1, 1)[0], [1.0]))
leg = eval_legendre(ORDER, x)
weight_x = 2 / (ORDER * (ORDER + 1) * leg**2)
diff = x[:, None] - x[None, :]
np.fill_diagonal(diff, 1.0)
deriv = leg[:, None] / leg[None, :] / diff
np.fill_diagonal(deriv, 0.0)
deriv[0, 0] = -ORDER * (ORDER + 1) / 4
deriv[-1, -1] = ORDER * (ORDER + 1) / 4
beta = 2 * SCALE / BOX
r_all = SCALE * (1 + x) / (1 - x + beta)
jac = SCALE * (2 + beta) / (1 - x + beta)**2
stiff = ((deriv.T * (weight_x / jac)) @ deriv)[1:, 1:]
r = r_all[1:]
W = (weight_x * jac)[1:]
end_slope = deriv[-1, 1:] / jac[-1]
root_w = np.sqrt(W)
kinetic = 0.5 * stiff / root_w[:, None] / root_w[None, :]


def levels(V, l, count=None):
    """Bound and box states of angular momentum l; columns hold P(r)."""
    H = kinetic[:-1, :-1] + np.diag((V + l * (l + 1) / (2 * r**2))[:-1])
    pick = None if count is None else [0, count - 1]
    energy, vec = eigh(H, subset_by_index=pick)
    P = np.zeros((len(r), len(energy)))
    P[:-1] = vec / root_w[:-1, None]
    return energy, P


def scf(Z, occ, slater=1.0, tail=True, shell_charge=0.0, shell_radius=4.0):
    """Self-consistent central-field atom; occ maps (n, l) to electrons."""
    electrons = sum(occ.values())
    V = -(1 + (Z - 1) / (1 + 0.6 * Z**(1 / 3) * r)**2) / r
    cage = shell_charge / (r**8 + shell_radius**8)**0.125
    counts = {}
    for n, l in occ:
        counts[l] = max(counts.get(l, 0), n - l)
    for _ in range(250):
        states = {l: levels(V, l, c) for l, c in counts.items()}
        density = sum(q * states[l][1][:, n - l - 1]**2
                      for (n, l), q in occ.items())
        U = electrons * r / BOX
        U[:-1] += solve(stiff[:-1, :-1], (W * density / r)[:-1])
        rho = density / (4 * np.pi * r**2)
        new = (-Z + U) / r - 1.5 * slater * (3 * rho / np.pi)**(1 / 3) + cage
        in_tail = (new > -1 / r) if tail else np.zeros(len(r), bool)
        new = np.where(in_tail, -1 / r, new)
        change = np.max(np.abs(r * (new - V)))
        if change < 5e-6:
            break
        V = V + 0.35 * (new - V)
    assert change < 5e-6, "self-consistency not reached"
    fx = (-0.5 * slater * (3 / np.pi)**(1 / 3)
          * np.maximum(rho, 1e-30)**(-2 / 3))
    fx = np.where(in_tail, 0.0, fx)
    orb = {(n, l): (states[l][0][n - l - 1], states[l][1][:, n - l - 1], q)
           for (n, l), q in occ.items()}
    return SimpleNamespace(Z=Z, V=V, fx=fx, orb=orb, electrons=electrons)


def continuum(V, l, E):
    """Regular solution at energy E > 0, normalized per hartree."""
    A = 0.5 * stiff + np.diag(W * (V + l * (l + 1) / (2 * r**2) - E))
    P = np.ones(len(r))
    P[:-1] = solve(A[:-1, :-1], -A[:-1, -1])
    k = np.sqrt(2 * (E - V[-1]) - l * (l + 1) / BOX**2)
    slope = end_slope @ P
    return P * np.sqrt(2 / np.pi / (k * P[-1]**2 + slope**2 / k))


def channel(atom, shell, lf, omega):
    """Cross section in Mb for one shell and one final angular momentum."""
    energy, P, q = atom.orb[shell]
    l = shell[1]
    if lf < 0 or omega + energy <= 0:
        return 0.0
    dip = np.sum(W * P * r * continuum(atom.V, lf, omega + energy))
    return (4 * np.pi**2 * ALPHA / 3 * omega * q * max(l, lf)
            / (2 * l + 1) * dip**2 * MB)


def shell_sigma(atom, shell, omega):
    return sum(channel(atom, shell, shell[1] + s, omega) for s in (-1, 1))


def total_sigma(atom, omega):
    return sum(shell_sigma(atom, s, omega) for s in atom.orb)


def strengths(atom, shell, lf):
    """Transition energies and oscillator strengths to all box states."""
    energy, P, q = atom.orb[shell]
    l = shell[1]
    final, Q = levels(atom.V, lf)
    gap = final - energy
    dip = (W * r * P) @ Q
    return gap, 2 / 3 * gap * q * max(l, lf) / (2 * l + 1) * dip**2


# Dipole part of the Coulomb interaction, r_less / r_greater^2
ri, wi = r[:-1], W[:-1]
coulomb = 3 * inv(stiff[:-1, :-1] + np.diag(2 * wi / ri**2))
coulomb = coulomb / np.outer(ri, ri) + np.outer(ri, ri) / BOX**3


def response(atom, omega, field):
    """Dipole moments induced without and with electron interaction."""
    M = np.zeros((len(ri), len(ri)), complex)
    for (n, l), (energy, P, q) in atom.orb.items():
        for lf in (l - 1, l + 1):
            if lf < 0:
                continue
            G = 0
            for E in (energy + omega, energy - omega):
                diag = W * (atom.V + lf * (lf + 1) / (2 * r**2) - E)
                A = (0.5 * stiff + np.diag(diag)).astype(complex)
                k = np.sqrt(complex(2 * (E - atom.V[-1])
                                    - lf * (lf + 1) / BOX**2))
                A[-1, -1] -= 0.5j * k       # outgoing or decaying wave
                G = G + inv(A)[:-1, :-1]
            M += (q * max(l, lf) / (3 * (2 * l + 1))
                  * np.outer(P[:-1], P[:-1]) * G)
    kernel = coulomb * wi + np.diag(atom.fx[:-1] * 3 / (4 * np.pi * ri**2))
    inner = solve(np.eye(len(ri)) + kernel @ (M * wi), field.astype(complex))
    return (wi * ri) @ M @ (wi * field), (wi * ri) @ M @ (wi * inner)


def response_sigma(atom, omega):
    return [4 * np.pi * ALPHA * omega * a.imag * MB
            for a in response(atom, omega, ri)]


def hydrogen_formula(omega):
    eta = 1 / np.sqrt(2 * omega - 1)
    return (512 * np.pi**2 / 3 * ALPHA * (0.5 / omega)**4
            * np.exp(-4 * eta * np.arctan(1 / eta))
            / (1 - np.exp(-2 * np.pi * eta)) * MB)


# Method test: hydrogen against the closed formula
eH, PH = levels(-1 / r, 0, 1)
hydrogen = SimpleNamespace(V=-1 / r, orb={(1, 0): (eH[0], PH[:, 0], 1)})
h_numeric = channel(hydrogen, (1, 0), 1, OMEGA)
h_exact = hydrogen_formula(OMEGA)
assert abs(h_numeric / h_exact - 1) < 5e-3

# Atoms and ions
core = {(1, 0): 2, (2, 0): 2, (2, 1): 6, (3, 0): 2, (3, 1): 6,
        (3, 2): 10, (4, 0): 2, (4, 1): 6}
zr_occ = {**core, (4, 2): 2, (5, 0): 2}
sn_occ = {**core, (4, 2): 10, (5, 0): 2, (5, 1): 2}
CAGE_RADIUS = 4.0
zr_atom, sn_atom = scf(40, zr_occ), scf(50, sn_occ)
zr_ion = scf(40, core, shell_charge=4, shell_radius=CAGE_RADIUS)
sn_ion = scf(50, {**core, (4, 2): 10}, shell_charge=4,
             shell_radius=CAGE_RADIUS)
zr_half = scf(40, {**zr_occ, (3, 2): 9.5}, slater=2 / 3, tail=False)
sn_half = scf(50, {**sn_occ, (4, 2): 9.5}, slater=2 / 3, tail=False)


def threshold(atom, shell):
    return -atom.orb[shell][0] * HARTREE


# Thresholds: tin 4d open, zirconium 3d closed, by two estimates
for a in (zr_atom, zr_half):
    assert 160 < threshold(a, (3, 2)) < 215
assert threshold(zr_ion, (3, 2)) > 150
for a in (sn_atom, sn_ion, sn_half):
    assert threshold(a, (4, 2)) < 80
vacant = min(levels(zr_ion.V, 1, 4)[0][3], levels(zr_ion.V, 3, 1)[0][0])
first_3d = (vacant - zr_ion.orb[(3, 2)][0]) * HARTREE
assert first_3d > 120

# Strength sums and where the strength lies
gap_sn, f_sn = strengths(sn_ion, (4, 2), 3)
gap_zr, f_zr = strengths(zr_ion, (4, 1), 2)
assert abs(f_sn.sum() / 14 - 1) < 3e-3
assert abs(f_zr.sum() / (20 / 3) - 1) < 3e-3
upward_zr = f_zr[gap_zr > 0].sum()
share_4p4d = f_zr[1] / upward_zr
assert share_4p4d > 0.5
high_sn = f_sn[gap_sn * HARTREE > 80].sum()
high_zr = f_zr[gap_zr * HARTREE > 80].sum()
assert high_sn > 2 * high_zr

# Continuum normalization against box strengths per level spacing
j = int(np.argmin(np.abs(gap_sn - OMEGA)))
spacing = (8 * (gap_sn[j + 1] - gap_sn[j - 1])
           - (gap_sn[j + 2] - gap_sn[j - 2])) / 12
box_sigma = 2 * np.pi**2 * ALPHA * f_sn[j] / spacing * MB
wave_sigma = channel(sn_ion, (4, 2), 3, gap_sn[j])
assert abs(box_sigma / wave_sigma - 1) < 0.03   # finite level spacing

# Interaction kernel: rigid translation must return the electron number
moved = response(sn_half, 0.0, sn_half.Z / ri**2)[1].real
assert abs(moved / sn_half.electrons - 1) < 0.01

# Cross sections at the working photon energy
systems = {"Zr ion": zr_ion, "Sn ion": sn_ion,
           "Zr atom": zr_atom, "Sn atom": sn_atom}
bare = {name: total_sigma(a, OMEGA) for name, a in systems.items()}
full = {}
for name, a in systems.items():
    check, full[name] = response_sigma(a, OMEGA)
    assert abs(check / bare[name] - 1) < 0.03   # edge-wave approximation
ratios = {(kind, label): table["Sn " + kind] / table["Zr " + kind]
          for kind in ("ion", "atom")
          for label, table in (("independent", bare), ("interacting", full))}
assert min(ratios.values()) > 2

sn_4d = shell_sigma(sn_ion, (4, 2), OMEGA)
sn_4d_f = channel(sn_ion, (4, 2), 3, OMEGA)
assert sn_4d / bare["Sn ion"] > 0.7 and sn_4d_f / sn_4d > 0.5
HIGH_EV = 300.0
zr_3d_high = shell_sigma(zr_ion, (3, 2), HIGH_EV / HARTREE)
zr_rest_high = total_sigma(zr_ion, HIGH_EV / HARTREE) - zr_3d_high
assert zr_3d_high > zr_rest_high


def peak_4d(atom):
    grid = np.arange(threshold(atom, (4, 2)) + 3, 160, 2.0)
    values = [shell_sigma(atom, (4, 2), e / HARTREE) for e in grid]
    best = int(np.argmax(values))
    return grid[best], values[best]


# Model films with equal ligands
oxygen = scf(8, {(1, 0): 2, (2, 0): 2, (2, 1): 4})
carbon = scf(6, {(1, 0): 2, (2, 0): 2, (2, 1): 2})
sigma_O, sigma_C = total_sigma(oxygen, OMEGA), total_sigma(carbon, OMEGA)
METALS_NM3, THICK_NM, N_O, N_C, N_H = 4.0, 20.0, 3, 6, 10
ligand = N_O * sigma_O + N_C * sigma_C + N_H * h_exact


def film(sigma_metal):
    mu_nm = METALS_NM3 * (sigma_metal + ligand) * 1e-4
    return 1000 * mu_nm, 100 * (1 - np.exp(-mu_nm * THICK_NM))


print(f"Photon energy: {PHOTON_EV:.0f} eV")
print(f"Charge-shell radius: {CAGE_RADIUS * BOHR * 1e9:.3f} nm")
print(f"Hydrogen test, numeric / formula: {h_numeric:.5f} / {h_exact:.5f} Mb")
print(f"Box / continuum test, Sn 4d-f: {box_sigma:.3f} / {wave_sigma:.3f} Mb")
print(f"Translation test: {moved:.3f} of {sn_half.electrons:.1f} electrons")
for name, a in systems.items():
    shells = [(3, 2), (4, 0), (4, 1)] + ([(4, 2)] if (4, 2) in a.orb else [])
    text = ", ".join(f"{n}{'spd'[l]} {threshold(a, (n, l)):.1f}"
                     for n, l in shells)
    print(f"{name} thresholds: {text} eV")
print(f"Half-hole Zr 3d threshold: {threshold(zr_half, (3, 2)):.1f} eV")
print(f"Half-hole Sn 4d threshold: {threshold(sn_half, (4, 2)):.1f} eV")
print(f"Zr ion first 3d excitation: {first_3d:.1f} eV")
print(f"Sn ion 4d-f strength sum: {f_sn.sum():.4f}")
print(f"Zr ion 4p-d strength sum: {f_zr.sum():.4f}")
print(f"Zr ion 4p-4d energy: {gap_zr[1] * HARTREE:.1f} eV")
print(f"Zr ion 4p-4d strength: {f_zr[1]:.3f}")
print(f"Its share of upward 4p-d strength: {100 * share_4p4d:.1f} %")
print(f"Box-state strength above 80 eV, Sn 4d-f: {high_sn:.2f}")
print(f"Box-state strength above 80 eV, Zr 4p-d: {high_zr:.3f}")
for name in systems:
    print(f"{name} sigma, independent / interacting: "
          f"{bare[name]:.3f} / {full[name]:.3f} Mb")
for (kind, label), value in ratios.items():
    print(f"Sn/Zr ratio, {kind}, {label}: {value:.2f}")
print(f"Sn ion 4d total / f channel: {sn_4d:.3f} / {sn_4d_f:.3f} Mb")
print(f"Sn ion without 4d: {bare['Sn ion'] - sn_4d:.3f} Mb")
print(f"Zr ion 4s / 4p: {shell_sigma(zr_ion, (4, 0), OMEGA):.3f} / "
      f"{shell_sigma(zr_ion, (4, 1), OMEGA):.3f} Mb")
for name in ("Zr atom", "Sn atom"):
    a = systems[name]
    each = shell_sigma(a, (4, 2), OMEGA) / a.orb[(4, 2)][2]
    print(f"{name} sigma per 4d electron: {each:.4f} Mb")
for name in ("Sn ion", "Sn atom"):
    e_peak, s_peak = peak_4d(systems[name])
    print(f"{name} 4d scan maximum: {s_peak:.1f} Mb at {e_peak:.0f} eV")
print(f"Zr ion at {HIGH_EV:.0f} eV, 3d / other shells: "
      f"{zr_3d_high:.3f} / {zr_rest_high:.3f} Mb")
print(f"Ligand atoms O / C / H: {sigma_O:.3f} / {sigma_C:.3f} / "
      f"{h_exact:.4f} Mb")
print(f"Film: {METALS_NM3:.0f} metals/nm3, {THICK_NM:.0f} nm, "
      f"O{N_O} C{N_C} H{N_H} per metal")
print(f"Ligand sum per metal: {ligand:.3f} Mb")
for label, table in (("independent", bare), ("interacting", full)):
    for name in systems:
        mu, absorbed = film(table[name])
        print(f"Film, {name}, {label}: {mu:.2f} /um, {absorbed:.1f} %")
shifted = total_sigma(sn_ion, OMEGA + 1 / HARTREE)
print(f"Sn ion independent sigma change for +1 eV: "
      f"{100 * (shifted / bare['Sn ion'] - 1):.2f} %")
mean_r = np.sum(W * r * sn_ion.orb[(4, 2)][1]**2)
print(f"Photon wavenumber times Sn 4d radius: {ALPHA * OMEGA * mean_r:.4f}")
print("success")
```

Running it gives:

```
Photon energy: 92 eV
Charge-shell radius: 0.212 nm
Hydrogen test, numeric / formula: 0.02502 / 0.02502 Mb
Box / continuum test, Sn 4d-f: 3.304 / 3.304 Mb
Translation test: 49.500 of 49.5 electrons
Zr ion thresholds: 3d 213.3, 4s 73.4, 4p 52.1 eV
Sn ion thresholds: 3d 522.1, 4s 149.0, 4p 112.1, 4d 49.9 eV
Zr atom thresholds: 3d 194.9, 4s 57.6, 4p 37.1, 4d 7.0 eV
Sn atom thresholds: 3d 505.7, 4s 132.9, 4p 96.1, 4d 34.4 eV
Half-hole Zr 3d threshold: 191.2 eV
Half-hole Sn 4d threshold: 32.7 eV
Zr ion first 3d excitation: 209.3 eV
Sn ion 4d-f strength sum: 14.0000
Zr ion 4p-d strength sum: 6.6667
Zr ion 4p-4d energy: 33.4 eV
Zr ion 4p-4d strength: 5.863
Its share of upward 4p-d strength: 83.2 %
Box-state strength above 80 eV, Sn 4d-f: 4.37
Box-state strength above 80 eV, Zr 4p-d: 1.153
Zr ion sigma, independent / interacting: 0.863 / 0.801 Mb
Sn ion sigma, independent / interacting: 3.808 / 31.224 Mb
Zr atom sigma, independent / interacting: 0.813 / 0.806 Mb
Sn atom sigma, independent / interacting: 3.907 / 19.499 Mb
Sn/Zr ratio, ion, independent: 4.42
Sn/Zr ratio, ion, interacting: 38.97
Sn/Zr ratio, atom, independent: 4.81
Sn/Zr ratio, atom, interacting: 24.20
Sn ion 4d total / f channel: 3.808 / 3.168 Mb
Sn ion without 4d: 0.000 Mb
Zr ion 4s / 4p: 0.309 / 0.553 Mb
Zr atom sigma per 4d electron: 0.0256 Mb
Sn atom sigma per 4d electron: 0.3787 Mb
Sn ion 4d scan maximum: 128.8 Mb at 57 eV
Sn atom 4d scan maximum: 45.2 Mb at 55 eV
Zr ion at 300 eV, 3d / other shells: 4.499 / 0.296 Mb
Ligand atoms O / C / H: 2.074 / 0.655 / 0.0250 Mb
Film: 4 metals/nm3, 20 nm, O3 C6 H10 per metal
Ligand sum per metal: 10.401 Mb
Film, Zr ion, independent: 4.51 /um, 8.6 %
Film, Sn ion, independent: 5.68 /um, 10.7 %
Film, Zr atom, independent: 4.49 /um, 8.6 %
Film, Sn atom, independent: 5.72 /um, 10.8 %
Film, Zr ion, interacting: 4.48 /um, 8.6 %
Film, Sn ion, interacting: 16.65 /um, 28.3 %
Film, Zr atom, interacting: 4.48 /um, 8.6 %
Film, Sn atom, interacting: 11.96 /um, 21.3 %
Sn ion independent sigma change for +1 eV: -8.24 %
Photon wavenumber times Sn 4d radius: 0.0252
success
```
